# Light escaping a SiC surface from a c-axis dipole: a numerical check

```python
"""
Light escaping a flat SiC surface from an electric dipole along the c axis.
Result under test, with mu = sqrt(1 - 1/n^2) the cosine of the critical angle:
  c-face (dipole along the normal):  f_c = 1/2 - 3 mu/4 + mu^3/4
  a-face (dipole in the surface):    f_a = 1/2 - 3 mu/8 - mu^3/8
n: refractive index; f: share of all emitted power leaving through one face,
with full transmission inside the escape cone. z is the surface normal.
The program also sizes Fresnel loss, miscut, impure polarization,
birefringence, finite depth and finite numerical aperture.
"""
import numpy as np
import sympy as sp


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def closed_forms(n, na=1.0):
    mu = np.sqrt(1 - (na / n) ** 2)
    return (0.5 - 0.75 * mu + 0.25 * mu**3,
            0.5 - 0.375 * mu - 0.125 * mu**3)


def transmittances(n, cos_in, cos_air):
    r_s = (n * cos_in - cos_air) / (n * cos_in + cos_air)
    r_p = (cos_in - n * cos_air) / (cos_in + n * cos_air)
    return 1 - r_s**2, 1 - r_p**2


PHI = 2 * np.pi * np.arange(64) / 64


def total_power(dipole):
    """Integral of the squared transverse dipole over the full sphere."""
    x, w = gauss(-1, 1, 40)
    s = np.sqrt(1 - x**2)
    ray = np.array([np.outer(s, np.cos(PHI)), np.outer(s, np.sin(PHI)),
                    np.outer(x, np.ones_like(PHI))])
    along = np.einsum('i,ijk->jk', dipole, ray)
    field = dipole[:, None, None] - along * ray
    return np.sum(w[:, None] * np.sum(field**2, axis=0)) * 2 * np.pi / 64


def ray_fraction(dipole, n, fresnel=False, na=1.0):
    """Sum over exit angles in air; Snell's law gives the inner ray."""
    dipole = np.asarray(dipole, float)
    air, w = gauss(0, np.arcsin(na), 100)
    s = np.sin(air) / n
    c = np.sqrt(1 - s**2)
    solid = w * s * np.cos(air) / (n * c) * 2 * np.pi / 64
    e_p = (np.outer(c, dipole[0] * np.cos(PHI) + dipole[1] * np.sin(PHI))
           - dipole[2] * s[:, None])
    e_s = -dipole[0] * np.sin(PHI) + dipole[1] * np.cos(PHI)
    t_s, t_p = transmittances(n, c, np.cos(air)) if fresnel else (1 + 0*c, 1 + 0*c)
    power = t_p[:, None] * e_p**2 + t_s[:, None] * e_s[None, :]**2
    return np.sum(solid[:, None] * power) / total_power(dipole)


NORMAL, INPLANE = [0, 0, 1], [1, 0, 0]

# Closed forms against the vector-field sum, for several indices and apertures
for n_test in (1.3, 2.0, 2.6, 3.5):
    for na_test in (0.5, 1.0):
        formula = closed_forms(n_test, na_test)
        for value, axis in zip(formula, (NORMAL, INPLANE)):
            assert abs(value / ray_fraction(axis, n_test, na=na_test) - 1) < 1e-8
    iso = sum(ray_fraction(v, n_test) for v in np.eye(3)) / 3
    assert abs(iso - (1 - np.sqrt(1 - 1 / n_test**2)) / 2) < 1e-9

# Large-index expansion, from the defining integrals; u = 1/n^2
u, x_s, m_s = sp.symbols('u x m', positive=True)
int_c = sp.integrate(sp.Rational(3, 4) * (1 - x_s**2), (x_s, m_s, 1))
int_a = sp.integrate(sp.Rational(3, 8) * (1 + x_s**2), (x_s, m_s, 1))
ser_c = sp.series(int_c.subs(m_s, sp.sqrt(1 - u)), u, 0, 4).removeO()
ser_a = sp.series(int_a.subs(m_s, sp.sqrt(1 - u)), u, 0, 4).removeO()
assert sp.expand(ser_c - (3 * u**2 / 16 + u**3 / 16)) == 0
assert sp.expand(ser_a - (3 * u / 8 + u**3 / 64)) == 0
exact_c = int_c.subs(m_s, sp.sqrt(1 - sp.Rational(5, 13)**2))
exact_a = int_a.subs(m_s, sp.sqrt(1 - sp.Rational(5, 13)**2))

# Inputs of the example (rough typical values for a near-infrared centre)
n = 2.6
wavelength = 900.0        # nm, in vacuum
miscut = 4.0              # degrees
n_o, n_e = 2.60, 2.65     # ordinary and extraordinary index
aperture = 0.9
emission = 1e7            # photons per second
f_c, f_a = closed_forms(n)
assert abs(float(exact_c) - f_c) < 1e-12 and abs(float(exact_a) - f_a) < 1e-12
mu = np.sqrt(1 - 1 / n**2)

# Miscut: a tilted dipole against the cos^2, sin^2 mixture
delta = np.radians(miscut)
f_tilt = f_c * np.cos(delta)**2 + f_a * np.sin(delta)**2
assert abs(f_tilt / ray_fraction([np.sin(delta), 0, np.cos(delta)], n) - 1) < 1e-8
f_a_tilt = ray_fraction([np.cos(delta), 0, np.sin(delta)], n)

# Share of emission from dipoles perpendicular to c that doubles the c-face
# fraction when Fresnel loss is neglected
share = f_c / (f_a - f_c)

# Fresnel transmittances against solved continuity conditions
for angle in (0.0, 0.15, 0.3, 0.38):
    ci, ca = np.cos(angle), np.sqrt(1 - (n * np.sin(angle))**2)
    t_s = np.linalg.solve([[1, -1], [-n * ci, -ca]], [-1, -n * ci])[1]
    t_p = np.linalg.solve([[ci, -ca], [-n, -1]], [-ci, -n])[1]
    flux = np.array([t_s**2, t_p**2]) * ca / (n * ci)
    assert np.allclose(flux, transmittances(n, ci, ca), atol=1e-12)
fr_c = ray_fraction(NORMAL, n, fresnel=True)
fr_a = ray_fraction(INPLANE, n, fresnel=True)


# Finite depth: total emission rate relative to bulk SiC
XA, WA = gauss(0, mu, 400)
XB, WB = gauss(mu, 1, 400)
X, W = np.concatenate([XA, XB]), np.concatenate([WA, WB])
COS_AIR = np.sqrt(1 - n**2 * (1 - X**2) + 0j)
R_S = (n * X - COS_AIR) / (n * X + COS_AIR)
R_P = (X - n * COS_AIR) / (X + n * COS_AIR)


def rates(depth):
    """Rate from the reflected field acting back on the dipole."""
    phase = np.exp(4j * np.pi * n * depth / wavelength * X)
    normal = 1 + 1.5 * np.sum(W * (1 - X**2) * (R_P * phase).real)
    inplane = 1 + 0.75 * np.sum(W * ((R_S - X**2 * R_P) * phase).real)
    return np.array([normal, inplane])


def downward(depth):
    """Power sent into the crystal: direct plus reflected far field."""
    phase = np.exp(4j * np.pi * n * depth / wavelength * X)
    normal = 0.75 * np.sum(W * (1 - X**2) * abs(1 + R_P * phase)**2)
    inplane = 0.375 * np.sum(W * (abs(1 + R_S * phase)**2
                                  + X**2 * abs(1 - R_P * phase)**2))
    return np.array([normal, inplane])


for depth in (30.0, 100.0, 777.0, 2000.0):
    balance = downward(depth) + np.array([fr_c, fr_a])
    assert np.allclose(rates(depth), balance, atol=1e-5)
deep = np.array([rates(d) for d in np.arange(1000.0, 3001.0, 10.0)])
deep_change = np.max(abs(deep - 1), axis=0)
shallow = rates(100.0)


# Birefringence: power per wavevector from residues of the Maxwell operator
def residue(kx, ky, kz2, eps, axis):
    """Residue in kz^2 of the chosen diagonal element of the inverse operator."""
    step, out = 1e-4, 0.0
    for sign in (1, -1):
        kz = np.sqrt(kz2 + sign * step + 0j)
        k = np.stack([kx + 0j, ky + 0j, kz], axis=-1)
        square = np.sum(k * k, axis=-1)[..., None, None]
        op = square * np.eye(3) - k[..., :, None] * k[..., None, :] - np.diag(eps)
        out = out + 0.5 * sign * step * np.linalg.inv(op)[..., axis, axis]
    return out.real


def c_face_power(k_max):
    t, w = gauss(0, np.arcsin(k_max / n_e), 80)
    k = n_e * np.sin(t)
    kz = n_o * np.cos(t)
    res = residue(k, 0 * k, kz**2, [n_o**2, n_o**2, n_e**2], 2)
    return np.sum(w * n_e * np.cos(t) * 2 * np.pi * k * res / (2 * kz))


k_r, w_r = gauss(0, 1, 40)
kx, ky = np.outer(k_r, np.cos(PHI)), np.outer(k_r, np.sin(PHI))
weight = (w_r * k_r)[:, None] * 2 * np.pi / 64
kz2 = n_e**2 * (1 - kx**2 / n_o**2) - ky**2
res = residue(kx, ky, kz2, [n_e**2, n_o**2, n_o**2], 0)
all_power = 2 * c_face_power(n_e)
bi_c_def = c_face_power(1.0) / all_power
bi_a_def = np.sum(weight * res / (2 * np.sqrt(kz2))) / all_power
# Derived: sin^2 pattern on the unit sphere of scaled wavevectors q
bi_c = closed_forms(n_e)[0]
qx, qy = kx / n_o, ky / n_e
bi_a = np.sum(weight / (n_o * n_e) * 3 / (8 * np.pi) * (1 - qx**2)
              / np.sqrt(1 - qx**2 - qy**2))
assert abs(bi_c / bi_c_def - 1) < 1e-4
assert abs(bi_a / bi_a_def - 1) < 1e-4

na_c, na_a = closed_forms(n, aperture)
est_c, est_a = 3 / (16 * n**4), 3 / (8 * n**2)

print(f"refractive index n = {n:.2f}")
print(f"critical angle = {np.degrees(np.arcsin(1/n)):.2f} deg")
print(f"cosine of critical angle mu = {mu:.6f}")
print(f"c-face fraction f_c = {exact_c} = {100*f_c:.4f} %")
print(f"a-face fraction f_a = {exact_a} = {100*f_a:.4f} %")
print(f"ratio f_a/f_c = {f_a/f_c:.3f}")
print(f"isotropic emitter fraction = {100*(1-mu)/2:.4f} %")
print(f"large-n estimate, c-face = {100*est_c:.4f} %")
print(f"large-n estimate, a-face = {100*est_a:.4f} %")
print(f"error of estimate, c-face = {100*(est_c/f_c-1):.2f} %")
print(f"error of estimate, a-face = {100*(est_a/f_a-1):.3f} %")
print(f"large-n ratio 2n^2 = {2*n**2:.2f}")
print(f"emission rate assumed = {emission:.1e} photons/s")
print(f"escaping rate, c-face = {emission*f_c:.3e} photons/s")
print(f"escaping rate, a-face = {emission*f_a:.3e} photons/s")
print(f"with Fresnel loss, c-face = {100*fr_c:.4f} %")
print(f"with Fresnel loss, a-face = {100*fr_a:.4f} %")
print(f"mean transmittance, c-face = {fr_c/f_c:.4f}")
print(f"mean transmittance, a-face = {fr_a/f_a:.4f}")
print(f"ratio a/c with Fresnel loss = {fr_a/fr_c:.3f}")
print(f"miscut assumed = {miscut:.1f} deg")
print(f"c-face fraction with miscut = {100*f_tilt:.4f} %")
print(f"relative change, c-face = {100*(f_tilt/f_c-1):.2f} %")
print(f"relative change, a-face, same tilt = {100*(f_a_tilt/f_a-1):.2f} %")
print(f"perpendicular-dipole share doubling f_c = {100*share:.2f} %")
print(f"indices assumed: n_o = {n_o:.2f}, n_e = {n_e:.2f}")
print(f"birefringent c-face fraction = {100*bi_c:.4f} %")
print(f"birefringent a-face fraction = {100*bi_a:.4f} %")
print(f"relative change, c-face = {100*(bi_c/f_c-1):.2f} %")
print(f"relative change, a-face = {100*(bi_a/f_a-1):.2f} %")
print(f"vacuum wavelength assumed = {wavelength:.0f} nm")
print(f"wavelength in SiC = {wavelength/n:.1f} nm")
print(f"max rate change, depth 1000-3000 nm, c-face = {100*deep_change[0]:.3f} %")
print(f"max rate change, depth 1000-3000 nm, a-face = {100*deep_change[1]:.3f} %")
print(f"rate relative to bulk, depth 100 nm, c-face = {shallow[0]:.4f}")
print(f"rate relative to bulk, depth 100 nm, a-face = {shallow[1]:.4f}")
print(f"numerical aperture assumed = {aperture:.2f}")
print(f"collected, no Fresnel loss, c-face = {100*na_c:.4f} %")
print(f"collected, no Fresnel loss, a-face = {100*na_a:.4f} %")
print(f"ratio a/c within aperture = {na_a/na_c:.3f}")
print("OK")
```

Printed output:

```
refractive index n = 2.60
critical angle = 22.62 deg
cosine of critical angle mu = 0.923077
c-face fraction f_c = 19/4394 = 0.4324 %
a-face fraction f_a = 122/2197 = 5.5530 %
ratio f_a/f_c = 12.842
isotropic emitter fraction = 3.8462 %
large-n estimate, c-face = 0.4103 %
large-n estimate, a-face = 5.5473 %
error of estimate, c-face = -5.11 %
error of estimate, a-face = -0.102 %
large-n ratio 2n^2 = 13.52
emission rate assumed = 1.0e+07 photons/s
escaping rate, c-face = 4.324e+04 photons/s
escaping rate, a-face = 5.553e+05 photons/s
with Fresnel loss, c-face = 0.3993 %
with Fresnel loss, a-face = 4.2174 %
mean transmittance, c-face = 0.9234
mean transmittance, a-face = 0.7595
ratio a/c with Fresnel loss = 10.563
miscut assumed = 4.0 deg
c-face fraction with miscut = 0.4573 %
relative change, c-face = 5.76 %
relative change, a-face, same tilt = -0.45 %
perpendicular-dipole share doubling f_c = 8.44 %
indices assumed: n_o = 2.60, n_e = 2.65
birefringent c-face fraction = 0.3999 %
birefringent a-face fraction = 5.4440 %
relative change, c-face = -7.53 %
relative change, a-face = -1.96 %
vacuum wavelength assumed = 900 nm
wavelength in SiC = 346.2 nm
max rate change, depth 1000-3000 nm, c-face = 0.106 %
max rate change, depth 1000-3000 nm, a-face = 1.797 %
rate relative to bulk, depth 100 nm, c-face = 0.8947
rate relative to bulk, depth 100 nm, a-face = 0.8753
numerical aperture assumed = 0.90
collected, no Fresnel loss, c-face = 0.2807 %
collected, no Fresnel loss, a-face = 4.4963 %
ratio a/c within aperture = 16.016
OK
```
